# Why wells without a common atom are optically anisotropic in plane: a numerical check

```python
"""
Result under test: in a [001] quantum well the interface term
    H_IF = sum_i w_i {Jx Jy} delta(z - z_i),   {AB} = (AB + BA)/2,
mixes heavy and light holes at zero in-plane wavevector, and the top heavy-hole
transition has the linear polarization degree
    P = (I[110] - I[1-10]) / (I[110] + I[1-10]) = -2 r / (1 + r^2),
    r ~ (1/2) (<e1|l1>/<e1|h1>) sum_i w_i l1(z_i) h1(z_i) / (E_h1 - E_l1).
e1, h1, l1: lowest electron, heavy-hole, light-hole envelopes; w_i: interface
strengths (eV nm); all energies are electron energies, zero at the well's valence top.
Without a field along z, P vanishes when the two interfaces are related by a
fourfold rotoreflection (D2d).
"""
import numpy as np
from types import SimpleNamespace
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import eigh
from scipy.optimize import brentq

HB = const.hbar**2 / (2 * const.m_e) / const.e * 1e18      # hbar^2/(2 m0), eV nm^2
KT = const.k * 300 / const.e                               # eV
# Rough typical parameters, InGaAs well between InP barriers
A0 = 0.587                     # lattice constant, nm
WELL = (11.0, 4.2, 4.9)        # Luttinger parameters of the well
BARRIER = (5.0, 1.6, 2.1)      # Luttinger parameters of the barrier
ME, VC, VV = 0.042, 0.25, 0.35  # electron mass, conduction and valence offsets (eV)
GAP, SPLIT, EPS = 0.80, 0.35, 14.0
W_IF = (0.08, 0.04)            # chosen interface strengths, eV nm
NML = 20                       # well width in monolayers

# ---------- angular momentum in the basis (X, Y, Z) x (up, down) ----------
L = np.zeros((3, 3, 3), complex)
for a, b, c in ((0, 1, 2), (1, 2, 0), (2, 0, 1)):
    L[a, b, c], L[a, c, b] = -1j, 1j
S = np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]], [[1, 0], [0, -1]]]) / 2
J6 = [np.kron(L[i], np.eye(2)) + np.kron(np.eye(3), S[i]) for i in range(3)]
LS = sum(np.kron(L[i], S[i]) for i in range(3))
state = np.kron(np.array([-1, -1j, 0]) / np.sqrt(2), [1, 0])   # |3/2, 3/2>
columns = [state]
for _ in range(3):
    state = (J6[0] - 1j * J6[1]) @ state
    state = state / np.linalg.norm(state)
    columns.append(state)
B4 = np.array(columns).T                  # columns: m = 3/2, 1/2, -1/2, -3/2
JX, JY, JZ = [B4.conj().T @ j @ B4 for j in J6]


def sym(a, b):
    return (a @ b + b @ a) / 2


JXY = sym(JX, JY)
XY3 = np.array([[0, 1, 0], [1, 0, 0], [0, 0, 0]])
XY6 = np.kron(XY3, np.eye(2))
assert np.allclose(B4.conj().T @ XY6 @ B4, -2 / 3 * JXY)
assert np.isclose(JXY[0, 2], -1j * np.sqrt(3) / 2)
assert np.isclose(JXY[1, 3], -1j * np.sqrt(3) / 2)
# the fourfold rotoreflection acts on J as a 90 degree turn (inversion leaves J alone)
turn = np.diag(np.exp(-1j * np.pi / 2 * np.diag(JZ).real))
assert np.allclose(turn @ JXY @ turn.conj().T, -JXY)

# ---------- bond geometry at an anion ----------
UP = {0: np.array([[1, 1, 1], [-1, -1, 1]]) / np.sqrt(3),      # anion -> cation above
      1: np.array([[-1, 1, 1], [1, -1, 1]]) / np.sqrt(3)}      # cation -> anion above
xy_above = sum(np.outer(d, d) for d in UP[0])[0, 1]
xy_below = sum(np.outer(d, d) for d in -UP[1])[0, 1]
assert np.isclose(xy_above + xy_below, 0) and xy_above > 0.1


def degree(pair):
    return (pair[0] - pair[1]) / (pair[0] + pair[1])


# ---------- atomistic test: sp3 tight binding with spin-orbit coupling ----------
def bond_block(d):
    block = np.zeros((4, 4))
    block[0, 0] = -1.6
    block[0, 1:], block[1:, 0] = 2.2 * d, -2.2 * d
    block[1:, 1:] = 3.0 * np.outer(d, d) - 0.8 * (np.eye(3) - np.outer(d, d))
    return block


def atomistic(kind, wave=0.0):
    """Strengths along [110], [1-10], [100], [010] for the band-edge transition."""
    n, mid = 48, 24
    scale = {"AC": 1.00, "BD": 1.06, "AD": 1.04, "BC": 0.98}   # bond strengths
    last_anion = {"common": n, "equal": 32, "unequal": 30}[kind]
    first_anion = 0 if kind == "common" else 16
    atom = [("A" if first_anion <= i <= last_anion else "B") if i % 2 == 0
            else ("C" if 17 <= i <= 31 else "D") for i in range(n)]
    if kind == "common":               # symmetric cation well about the middle anion
        assert all(atom[mid + j] == atom[mid - j] for j in range(mid))
    ham = np.zeros((4 * n, 4 * n), complex)
    vel = np.zeros((2, 4 * n, 4 * n), complex)
    for i in range(n):
        j = (i + 1) % n
        si, sj = slice(4 * i, 4 * i + 4), slice(4 * j, 4 * j + 4)
        onsite = [-8, 1, 1, 1] if i % 2 == 0 else [-3, 3.6, 3.6, 3.6]
        ham[si, si] += np.diag(onsite) + wave * np.sin(2 * np.pi * (i - mid) / n) * np.eye(4)
        s = scale["".join(sorted(atom[i] + atom[j]))]
        for d in UP[i % 2]:
            t = s * bond_block(d)
            ham[si, sj] += t
            ham[sj, si] += t.T
            for q in range(2):         # velocity = i [H, position]
                vel[q, si, sj] += 1j * d[q] * t
                vel[q, sj, si] += -1j * d[q] * t.T
    spin_orbit = np.zeros((8, 8), complex)
    spin_orbit[2:, 2:] = 2 * 0.4 / 3 * LS
    full = np.kron(ham, np.eye(2)) + np.kron(np.eye(n), spin_orbit)
    _, u = eigh(full)
    top, low = u[:, 4 * n - 2:4 * n], u[:, 4 * n:4 * n + 2]
    mx, my = [low.conj().T @ np.kron(v, np.eye(2)) @ top for v in vel]
    return [np.sum(abs(m)**2) for m in ((mx + my) / 2**.5, (mx - my) / 2**.5, mx, my)]


tb_common, tb_equal, tb_unequal = [atomistic(k) for k in ("common", "equal", "unequal")]
tb_plus, tb_minus = atomistic("common", 0.03), atomistic("common", -0.03)
assert abs(degree(tb_common)) < 1e-7 and abs(degree(tb_equal)) < 1e-7
assert abs(degree(tb_unequal)) > 1e-3
assert abs(degree(tb_unequal[2:])) < 1e-7           # principal axes are [110], [1-10]
assert abs(degree(tb_plus)) > 1e-4
assert abs(degree(tb_plus) + degree(tb_minus)) < 1e-7


# ---------- envelope-function model on a grid with nodes at the interfaces ----------
def make_grid(monolayers, sub=3, side=12.0):
    h = A0 / 2 / sub
    nb, nw = int(round(side / h)), monolayers * sub
    n = 2 * nb + nw + 1
    z = (np.arange(n) - (n - 1) / 2) * h
    half = nw * h / 2
    outside = np.where(abs(z) < half, 0.0, 1.0)
    outside[[nb, nb + nw]] = 0.5
    mid_in = abs((np.arange(n + 1) - n / 2) * h) < half
    diff = np.eye(n + 1, n) - np.eye(n + 1, n, -1)
    return SimpleNamespace(h=h, n=n, z=z, out=outside, mid_in=mid_in, diff=diff,
                           ends=[nb, nb + nw], width=2 * half)


def kinetic(g, inside, outside=None):
    coef = np.where(g.mid_in, inside, inside if outside is None else outside)
    return HB / g.h**2 * g.diff.T @ (coef[:, None] * g.diff)


def contact(g, w):
    line = np.zeros(g.n)
    line[g.ends] = np.array(w) / g.h
    return line


def electron(g, field=0.0, mass=ME):
    e, u = eigh(kinetic(g, 1 / mass) + np.diag(VC * g.out + field * g.z),
                subset_by_index=[0, 0])
    return e[0], u[:, 0]


def inplane(kx, ky):
    """Parts of the valence Hamiltonian linear in kz and free of kz."""
    g1, g2, g3 = WELL
    linear = 4 * g3 * HB * (kx * sym(JX, JZ) + ky * sym(JY, JZ))
    free = -HB * ((g1 + 2.5 * g2) * (kx**2 + ky**2) * np.eye(4)
                  - 2 * g2 * (kx**2 * JX @ JX + ky**2 * JY @ JY) - 4 * g3 * kx * ky * JXY)
    return linear, free


M2 = 2.5 * np.eye(4) - 2 * JZ @ JZ
for kvec, gam in (((0.3, 0.3, 0.3), WELL[2]), ((0.3, 0, 0), WELL[1]), ((0, 0, 0.3), WELL[1])):
    lin, free = inplane(*kvec[:2])
    bulk = -HB * kvec[2]**2 * (WELL[0] * np.eye(4) + WELL[1] * M2) + kvec[2] * lin + free
    k2 = np.dot(kvec, kvec)
    expected = np.repeat([-HB * k2 * (WELL[0] + 2 * gam), -HB * k2 * (WELL[0] - 2 * gam)], 2)
    assert np.allclose(np.linalg.eigvalsh(bulk), expected)


def top_levels(terms, parts, n, count):
    ham = sum(np.kron(m, zpart) for m, zpart in terms)
    size = parts * n
    e, u = eigh(ham, subset_by_index=[size - count, size - 1])
    return e[::-1], u[:, ::-1].T.reshape(count, parts, n)


def holes(g, w, kx=0.0, ky=0.0, field=0.0, sel=(0, 2), outer=WELL, count=1):
    lin, free = inplane(kx, ky)
    one, pick = np.eye(4), np.ix_(sel, sel)
    terms = [(-one, kinetic(g, WELL[0], outer[0])), (-M2, kinetic(g, WELL[1], outer[1])),
             (one, np.diag(-VV * g.out + field * g.z)), (JXY, np.diag(contact(g, w)))]
    if kx or ky:
        kz = -1j * (np.eye(g.n, k=1) - np.eye(g.n, k=-1)) / (2 * g.h)
        terms += [(lin, kz), (free, np.eye(g.n))]
    return top_levels([(m[pick], zpart) for m, zpart in terms], len(sel), g.n, count)


def strengths(c6):
    c = np.asarray(c6).reshape(3, 2)
    return np.array([np.sum(abs(c[0] + c[1])**2), np.sum(abs(c[0] - c[1])**2)]) / 2


def level_strengths(envelopes, e1, sel=(0, 2)):
    return np.array([strengths(B4[:, list(sel)] @ (f @ e1)) for f in envelopes])


def hh_degree(g, w, field=0.0, outer=WELL, mass=ME):
    _, f = holes(g, w, field=field, outer=outer)
    return degree(level_strengths(f, electron(g, field, mass)[1])[0])


grid = make_grid(NML)
E_e, e1 = electron(grid)
E_v, F_v = holes(grid, W_IF, count=8)
I_v = level_strengths(F_v, e1)
P_full = degree(I_v[0])

# interference formula, at the example's coupling and at six times that coupling
for factor in (1, 6):
    w_now = [factor * w for w in W_IF]
    _, f = holes(grid, w_now)
    ratio = (f[0, 1] @ e1) / (f[0, 0] @ e1)
    r = ratio.imag / np.sqrt(3)
    assert abs(ratio.real) < 1e-6
    assert abs(degree(level_strengths(f, e1)[0]) + 2 * r / (1 + r**2)) < 1e-8
    if factor == 1:
        r_full = r


# closed-form finite-well envelopes and the one-level formula
def even_state(inverse_mass, depth, width):
    a = width / 2
    x0 = a * np.sqrt(depth / (HB * inverse_mass))
    x = brentq(lambda y: np.cos(y) - y / x0, 1e-9, np.pi / 2)
    k, q = x / a, np.sqrt(x0**2 - x**2) / a
    norm = 1 / np.sqrt(a + 1 / q)

    def envelope(z):
        if abs(z) <= a:
            return norm * np.cos(k * z)
        return norm * np.cos(x) * np.exp(-q * (abs(z) - a))
    return HB * inverse_mass * k**2, envelope


def overlap(f, g, width):
    a = width / 2
    return 2 * (quad(lambda z: f(z) * g(z), 0, a)[0] + quad(lambda z: f(z) * g(z), a, a + 60)[0])


width = grid.width
conf_e, fe = even_state(1 / ME, VC, width)
conf_h, fh = even_state(WELL[0] - 2 * WELL[1], VV, width)
conf_l, fl = even_state(WELL[0] + 2 * WELL[1], VV, width)
O_eh, O_el = overlap(fe, fh, width), overlap(fe, fl, width)
product = fh(width / 2) * fl(width / 2)
M = sum(W_IF) * product
delta = conf_l - conf_h
r_one = M * O_el / O_eh / (2 * delta)
P_one = -2 * r_one / (1 + r_one**2)
assert abs(conf_e - E_e) < 1e-3                     # grid and finite box: below 1 meV

# first order with every light-hole level, bound and unbound
v_line = np.diag(-VV * grid.out)
eh, uh = eigh(-kinetic(grid, WELL[0] - 2 * WELL[1]) + v_line,
              subset_by_index=[grid.n - 1, grid.n - 1])
assert abs(eh[0] + conf_h) < 1e-3
h1 = uh[:, 0]
H_l = -kinetic(grid, WELL[0] + 2 * WELL[1]) + v_line
response = np.linalg.solve(eh[0] * np.eye(grid.n) - H_l, contact(grid, W_IF) * h1)
P_first = -(e1 @ response) / (e1 @ h1)
assert abs(P_first / P_full - 1) < 0.03             # leaves out higher orders in w
assert abs(P_one / P_full - 1) < 0.15               # leaves out higher orders in w and unbound light holes

# two levels with equal envelopes: closed form, factor three, cancellation
for m_over_d in (0.01, 1.0):
    two = np.diag([0, -1.0]) + m_over_d * JXY[np.ix_([0, 2], [0, 2])]
    _, u = np.linalg.eigh(two)
    s_l, s_h = [strengths(B4[:, [0, 2]] @ u[:, i]) for i in range(2)]
    r2 = np.tan(np.arctan(np.sqrt(3) * m_over_d) / 2) / np.sqrt(3)
    assert abs(degree(s_h) + 2 * r2 / (1 + r2**2)) < 1e-10
    assert abs((s_h[0] - s_h[1]) + (s_l[0] - s_l[1])) < 1e-10
    if m_over_d == 0.01:
        factor_three = degree(s_l) / degree(s_h)
        assert abs(factor_three + 3) < 0.01

# D2d interfaces: zero without field, odd in the field
FIELD = 0.005                                       # V/nm = 50 kV/cm
w_d2d = (W_IF[0], -W_IF[0])
P_d2d = hh_degree(grid, w_d2d)
P_d2d_plus, P_d2d_minus = hh_degree(grid, w_d2d, FIELD), hh_degree(grid, w_d2d, -FIELD)
assert abs(P_d2d) < 1e-7 and abs(P_d2d_plus) > 1e-4
assert abs(P_d2d_plus + P_d2d_minus) < 1e-7


# ---------- effects left out of the four-band result at zero wavevector ----------
def six_band_degree(g, w, split):
    pick = np.ix_([0, 2, 5], [0, 2, 5])             # X up, Y up, Z down: a closed set
    one = np.eye(3)
    terms = [(-np.diag([1, 1, 0]), kinetic(g, WELL[0] - 2 * WELL[1])),
             (-np.diag([0, 0, 1]), kinetic(g, WELL[0] + 4 * WELL[1])),
             (2 * split / 3 * LS[pick] - split / 3 * one, np.eye(g.n)),
             (one, np.diag(-VV * g.out)), (-1.5 * XY6[pick], np.diag(contact(g, w)))]
    _, f = top_levels(terms, 3, g.n, 1)
    c6 = np.zeros(6, complex)
    c6[[0, 2, 5]] = f[0] @ electron(g)[1]
    return degree(strengths(c6))


coarse = make_grid(NML, sub=2, side=8.0)
P_coarse = hh_degree(coarse, W_IF)
assert abs(six_band_degree(coarse, W_IF, 1e5) / P_coarse - 1) < 0.01
P_six = six_band_degree(grid, W_IF, SPLIT)
P_masses = hh_degree(grid, W_IF, outer=BARRIER)
P_nonpar = hh_degree(grid, W_IF, mass=ME * (1 + E_e / GAP))
P_plus, P_minus = hh_degree(grid, W_IF, FIELD), hh_degree(grid, W_IF, -FIELD)

boltzmann = np.exp((E_v - E_v[0]) / KT)
P_thermal = degree(boltzmann @ I_v)
light = 1 + int(np.argmax(I_v[1:].sum(axis=1)))     # brightest level below the top one
light_weight = np.sum(abs(F_v[light, 1])**2)

every = (0, 1, 2, 3)
e1c = electron(coarse)[1]
_, pair = holes(coarse, W_IF, sel=every, count=2)
assert abs(degree(level_strengths(pair, e1c, every).sum(axis=0)) - P_coarse) < 1e-7
k_thermal = np.sqrt(KT * ME / HB)
total = np.zeros(2)
for angle in (np.arange(8) + 0.5) * np.pi / 8:
    _, pair = holes(coarse, W_IF, k_thermal * np.cos(angle), k_thermal * np.sin(angle),
                    sel=every, count=2)
    total += level_strengths(pair, e1c, every).sum(axis=0)
P_k = degree(total)

rydberg = const.physical_constants["Rydberg constant times hc in eV"][0]
exciton = 4 * rydberg / (1 / ME + WELL[0] + WELL[1]) / EPS**2

# ---------- output ----------
print(f"XY dyad, two bonds above / below an anion: {xy_above:.4f} / {xy_below:.4f}")
print(f"<3/2|JxJy sym|-1/2>: {JXY[0, 2].imag:.4f} i")
print("Tight-binding stacks (round model parameters), P in %:")
print(f"  common atom, no field: {abs(100 * degree(tb_common)):.4f} (magnitude)")
print(f"  no common atom, equal bonds: {abs(100 * degree(tb_equal)):.4f} (magnitude)")
print(f"  no common atom, unequal bonds: {100 * degree(tb_unequal):.3f}")
print(f"  common atom, odd potential +30 / -30 meV: {100 * degree(tb_plus):.3f} / {100 * degree(tb_minus):.3f}")
print(f"Two-level ratio P(light)/P(heavy), weak mixing: {factor_three:.3f}")
print("Example inputs:")
print(f"  lattice constant {A0} nm, {NML} monolayers, width {width:.3f} nm")
print(f"  Luttinger parameters, well: {WELL}, barrier: {BARRIER}")
print(f"  electron mass {ME} m0, gap {GAP} eV, split-off {SPLIT} eV, permittivity {EPS}")
print(f"  offsets: conduction {VC} eV, valence {VV} eV")
print(f"  interface strengths: {W_IF[0]} and {W_IF[1]} eV nm")
print(f"  hbar^2/(2 m0): {HB:.6f} eV nm^2")
print(f"Hole masses along z: heavy {1 / (WELL[0] - 2 * WELL[1]):.4f}, light {1 / (WELL[0] + 2 * WELL[1]):.4f} m0")
print(f"Confinement energies e1, h1, l1: {1e3 * conf_e:.2f}, {1e3 * conf_h:.2f}, {1e3 * conf_l:.2f} meV")
print(f"Heavy-light splitting: {1e3 * delta:.2f} meV")
print(f"h1*l1 at an interface: {product:.5f} 1/nm")
print(f"Coupling M = sum w h1 l1: {1e3 * M:.3f} meV")
print(f"Matrix element sqrt(3)/2 M: {1e3 * M * 3**.5 / 2:.3f} meV")
print(f"Overlaps <e1|h1>, <e1|l1>: {O_eh:.4f}, {O_el:.4f}")
print(f"r, one light-hole level: {r_one:.5f}; r, full diagonalization: {r_full:.5f}")
print(f"P, one light-hole level: {100 * P_one:.3f} %")
print(f"P, first order, all light-hole levels: {100 * P_first:.3f} %")
print(f"P, full four-band diagonalization: {100 * P_full:.3f} %")
print(f"Intensity ratio I[110]/I[1-10]: {I_v[0, 0] / I_v[0, 1]:.4f}")
print(f"Brightest lower hole level: {1e3 * (E_v[0] - E_v[light]):.2f} meV below h1, light-hole weight {light_weight:.3f}")
print(f"  its P: {100 * degree(I_v[light]):.2f} %")
for layers in (14, 28):
    g = make_grid(layers)
    print(f"P at {layers} monolayers ({g.width:.3f} nm): {100 * hh_degree(g, W_IF):.3f} %")
print(f"D2d interfaces (0.08, -0.08 eV nm), no field: |P| = {abs(100 * P_d2d):.4f} %")
print(f"  at +50 / -50 kV/cm: {100 * P_d2d_plus:.3f} / {100 * P_d2d_minus:.3f} %")
print("Effects left out, each alone, P of the example:")
print(f"  split-off band included: {100 * P_six:.3f} %")
print(f"  barrier's own hole masses: {100 * P_masses:.3f} %")
print(f"  electron nonparabolicity: {100 * P_nonpar:.3f} %")
print(f"  field +50 / -50 kV/cm: {100 * P_plus:.3f} / {100 * P_minus:.3f} %")
print(f"  emission, hole levels populated at 300 K: {100 * P_thermal:.3f} %")
print(f"  thermal energy at 300 K: {1e3 * KT:.2f} meV; thermal wavevector {k_thermal:.4f} 1/nm")
print(f"  coarser grid, k = 0 / thermal k, angle average: {100 * P_coarse:.3f} / {100 * P_k:.3f} %")
print(f"  two-dimensional exciton binding scale: {1e3 * exciton:.2f} meV")
print("no test failed")
```

Running it gives:

```
XY dyad, two bonds above / below an anion: 0.6667 / -0.6667
<3/2|JxJy sym|-1/2>: -0.8660 i
Tight-binding stacks (round model parameters), P in %:
  common atom, no field: 0.0000 (magnitude)
  no common atom, equal bonds: 0.0000 (magnitude)
  no common atom, unequal bonds: -31.931
  common atom, odd potential +30 / -30 meV: -25.871 / 25.871
Two-level ratio P(light)/P(heavy), weak mixing: -2.999
Example inputs:
  lattice constant 0.587 nm, 20 monolayers, width 5.870 nm
  Luttinger parameters, well: (11.0, 4.2, 4.9), barrier: (5.0, 1.6, 2.1)
  electron mass 0.042 m0, gap 0.8 eV, split-off 0.35 eV, permittivity 14.0
  offsets: conduction 0.25 eV, valence 0.35 eV
  interface strengths: 0.08 and 0.04 eV nm
  hbar^2/(2 m0): 0.038100 eV nm^2
Hole masses along z: heavy 0.3846, light 0.0515 m0
Confinement energies e1, h1, l1: 90.30, 20.27, 91.66 meV
Heavy-light splitting: 71.39 meV
h1*l1 at an interface: 0.03068 1/nm
Coupling M = sum w h1 l1: 3.682 meV
Matrix element sqrt(3)/2 M: 3.188 meV
Overlaps <e1|h1>, <e1|l1>: 0.9284, 0.9926
r, one light-hole level: 0.02757; r, full diagonalization: 0.02869
P, one light-hole level: -5.510 %
P, first order, all light-hole levels: -5.575 %
P, full four-band diagonalization: -5.732 %
Intensity ratio I[110]/I[1-10]: 0.8916
Brightest lower hole level: 70.34 meV below h1, light-hole weight 0.946
  its P: 5.07 %
P at 14 monolayers (4.109 nm): -8.516 %
P at 28 monolayers (8.218 nm): -3.976 %
D2d interfaces (0.08, -0.08 eV nm), no field: |P| = 0.0000 %
  at +50 / -50 kV/cm: 1.917 / -1.917 %
Effects left out, each alone, P of the example:
  split-off band included: -9.427 %
  barrier's own hole masses: -10.395 %
  electron nonparabolicity: -5.682 %
  field +50 / -50 kV/cm: -5.353 / -6.324 %
  emission, hole levels populated at 300 K: -5.451 %
  thermal energy at 300 K: 25.85 meV; thermal wavevector 0.1688 1/nm
  coarser grid, k = 0 / thermal k, angle average: -5.705 / -4.081 %
  two-dimensional exciton binding scale: 7.12 meV
no test failed
```
